# How probe skew moves switching loss between turn-on and turn-off

## What goes wrong

A half bridge is switched at 800 V and 40 A, and the current probe delivers its signal 1 ns later than the voltage probe. In the simulated circuit used below, the true turn-off energy is 462 µJ and the true turn-on energy is 884 µJ. The skewed traces give 495 µJ and 852 µJ. Turn-off is overstated by 7.0 % of its own value and turn-on is understated by 3.6 %, yet the total of 1346 µJ changes by only about 0.1 µJ.

The total therefore gives no warning. If the converter is hard-switched at both edges, at the voltage and current of the test, the wrong split does little harm to the predicted loss. If it turns on softly, so that the turn-on energy is left out of its loss budget, the 32 µJ wrongly assigned to turn-off is counted in full. At 50 kHz that is 1.6 W per switch.

A simple explanation is that the two errors are equal and opposite at equal voltage and current. This holds for the leading terms. In a real commutation loop, inductance and diode capacitance each leave an error in the sum that is also of first order in the skew. In the example they nearly balance, which is a property of its parameters and not a general rule.

## The error is an area

Let $v(t)$ be the voltage across the switch and $i(t)$ the current into its drain terminal. Let $\delta$ be the delay of the current channel minus the delay of the voltage channel, so that $\delta>0$ means a late current. A delay common to both channels only moves the time origin. The measured energy of one edge is

$$E(\delta)=\int v(t)\,i(t-\delta)\,dt .$$

The integration window is fixed. It begins and ends where voltage and current are steady, and it is wide enough to contain the shifted edge. Gain and offset errors are set aside.

Only the current depends on $\delta$, and the chain rule gives $\partial i(t-\delta)/\partial\delta=-i'(t-\delta)$. At zero skew, therefore,

$$\left.\frac{dE}{d\delta}\right|_{0}=-\int v\,\frac{di}{dt}\,dt=-\int v\,di .$$

The last integral is the signed area under the path that the switch traces in a plot of voltage against current. It depends on the shape of the path and not on how quickly the path is traversed. A faster edge along the same path has the same absolute error per nanosecond, but usually a smaller energy, so its relative error is larger.

## Why the two edges err in opposite directions

Consider an inductive load whose current $I$ is constant during the edges, an ideal freewheeling diode and a bus voltage $V$.

At turn-on the diode conducts until the switch has taken over the whole load current. While it conducts, it holds the switch at the full bus voltage. The current thus rises from 0 to $I$ at $v=V$, and only then does the voltage fall, at constant current. The second part has $di=0$, so

$$\int_{\rm on}v\,di=V\int_0^I di=VI,\qquad \Delta E_{\rm on}\simeq-VI\,\delta .$$

At turn-off the diode cannot take current until the switch voltage has reached $V$. The voltage therefore rises first, at constant current, and the current then falls from $I$ to 0 at $v=V$:

$$\int_{\rm off}v\,di=V\int_I^0 di=-VI,\qquad \Delta E_{\rm off}\simeq+VI\,\delta .$$

In terms of the traces, a late current at turn-on makes the switch appear to carry nothing for a further time $\delta$ while it blocks the full voltage. A strip of energy $VI\delta$ is lost from the integral. At turn-off, a late current appears to persist for an extra time $\delta$ at full voltage, and the same strip is gained. An early current reverses both signs.

The two ideal paths run along the same right-angled corner in opposite directions. Their areas cancel, and with them the first-order error of the sum. If the edges are taken at different operating points, the ideal result is

$$\Delta E_{\rm sum}\simeq\delta\,(V_{\rm off}I_{\rm off}-V_{\rm on}I_{\rm on}).$$

Equality of the products $VI$ is what the leading cancellation needs. Equal voltage and equal current are the practical way to obtain it.

## What remains for ideal ramps

Linear ramps show how large the higher orders are when the corner is perfect. At turn-on, let the current rise in a time $a$ and the voltage then fall in a time $b$. The shifted current has slope $I/a$ between $t=\delta$ and $t=a+\delta$, so

$$\frac{dE_{\rm on}}{d\delta}=-\frac{I}{a}\int_{\delta}^{a+\delta}v\,dt .$$

For $0\le\delta\le\min(a,b)$, the last part of this interval, of length $\delta$, overlaps the falling voltage. At a time $u$ after the fall begins, the voltage is lower than $V$ by $Vu/b$. The integral is therefore

$$\int_{\delta}^{a+\delta}v\,dt=Va-\int_0^\delta\frac{Vu}{b}\,du=Va-\frac{V\delta^2}{2b}.$$

Inserting this and integrating over the skew from 0 to $\delta$ gives

$$\Delta E_{\rm on}=-VI\delta+\frac{VI\delta^3}{6ab}.$$

At turn-off, let the voltage rise in a time $c$ and the current then fall in a time $d$. A late current falls entirely at $v=V$, so $\Delta E_{\rm off}=+VI\delta$ without correction. The sum is in error by $VI\delta^3/(6ab)$.

For an early current, write $\delta=-s$ with $0\le s\le\min(c,d)$. The turn-on current now rises entirely at $v=V$, and $\Delta E_{\rm on}=+VIs$. At turn-off, the current begins to fall while the voltage is still rising. The missing voltage integral is $Vs^2/(2c)$, and the same steps give $\Delta E_{\rm off}=-VIs+VIs^3/(6cd)$.

Take $VI=32.0$ µJ/ns, $a=12$ ns, $b=25$ ns and $\delta=3$ ns. The sum is in error by

$$\frac{32.0\times 3^3}{6\times12\times25}\ \mu{\rm J}=0.48\ \mu{\rm J},$$

while each edge is wrong by about 96 µJ. Direct integration of the shifted ramps also gives 0.48 µJ. For a current 3 ns early, with $c=18$ ns and $d=14$ ns, formula and integration both give 0.57 µJ. For this idealized corner, then, the sum is very well protected.

## What a real commutation loop adds

The corner is distorted by the inductance $L$ of the commutation loop and by the capacitance $C_D$ of the freewheeling diode. Let $R$ be the loop resistance and $v_D$ the reverse voltage of the diode. $L$ and $R$ are the parts of the loop outside the two points between which $v$ is probed; inductance between those points, such as package leads, is contained in the measured $v$ and does not appear in the result. Around the loop,

$$V=Ri+L\frac{di}{dt}+v_D+v .$$

Multiply by $di$ and integrate over both edges, written as $\oint$. The intervals between the edges contribute nothing because the current is steady there. The current returns to its starting value, so $V\oint di=0$ and $R\oint i\,di=0$. In the inductive term, $di=(di/dt)\,dt$. What is left is

$$-\oint v\,di=L\oint\left(\frac{di}{dt}\right)^2dt+\oint v_D\,di .$$

The load is in parallel with the diode. The switch therefore carries the load current plus the reverse current of the diode:

$$i=I+C_D(v_D)\frac{dv_D}{dt}-i_F(v_D),$$

where $i_F$ is the forward conduction current. With $I$ constant, this gives

$$\oint v_D\,di=\oint v_D\,d\!\left(C_D\frac{dv_D}{dt}\right)-\oint v_D\,di_F .$$

If $i_F$ is a single-valued function of $v_D$, the last integral is an ordinary integral over $v_D$ that ends where it began, and it is zero. The other term is integrated by parts. Its boundary values vanish because $dv_D/dt=0$ in the steady states, so it equals $-\oint C_D(dv_D/dt)^2dt$. The first-order error of the sum is then

$$\boxed{\left.\frac{dE_{\rm sum}}{d\delta}\right|_0=L\oint\left(\frac{di}{dt}\right)^2dt-\oint C_D(v_D)\left(\frac{dv_D}{dt}\right)^2dt}$$

This holds for any dependence of $C_D$ on voltage. The internal behaviour of the switch enters only through the waveforms it produces. The static resistances have no term of their own because they open no area between the two paths. The loop resistance still matters indirectly: it damps the ringing and so changes both integrals.

The signs have a direct meaning. Inductance lowers the switch voltage while the current rises and raises it while the current falls. The turn-on strip becomes smaller and the turn-off strip larger, so a late current raises the sum. Diode capacitance adds charging current at turn-on, and this extra current comes on at high voltage and dies away at lower voltage. At turn-off the capacitance takes current from the switch before the voltage has reached $V$. The turn-on strip becomes larger and the turn-off strip smaller, so a late current lowers the sum.

Linear ramps without ringing give a rough idea of their sizes; uneven slopes and ringing can make both terms considerably larger. A linear current ramp of duration $t_i$ contributes

$$L\left(\frac{I}{t_i}\right)^2t_i=\left(L\frac{I}{t_i}\right)I=\Delta V\,I,$$

where $\Delta V$ is the inductive sag or overshoot. Relative to $VI$, this is $\Delta V/V$ for each edge. A linear voltage ramp of duration $t_v$ across a constant capacitance contributes $C_DV^2/t_v=VI_C$, where $I_C=C_DV/t_v$ is the charging current. Relative to $VI$, this is $I_C/I$. If ringing is weak, the protection of the sum is good when both ratios are small. Otherwise it depends on whether the two full terms in the box happen to balance.

## A 1200 V silicon carbide half bridge

The example is a circuit simulation with $V=800$ V, $I=40$ A, $L=15$ nH and a Schottky diode with a zero-bias capacitance of 1.7 nF that falls with reverse voltage. The gate is driven through 20 Ω. The energies exclude the steady conduction loss. Shifting the simulated current gives these errors:

| Skew (ns) | Turn-on (µJ) | Turn-off (µJ) | Sum (µJ) |
|---:|---:|---:|---:|
| −2 | +64.2 | −62.3 | +1.9 |
| −1 | +32.1 | −32.0 | +0.2 |
| +1 | −32.2 | +32.3 | +0.1 |
| +2 | −64.5 | +63.7 | −0.8 |

The slopes at zero skew are −32.2 µJ/ns for turn-on and +32.4 µJ/ns for turn-off, within about 1 % of $\mp VI$. The slope of the sum, found by shifting the traces, is 0.23 µJ/ns. The boxed formula, evaluated from the rates of change without any shifting, gives

$$6.68-6.46\simeq0.23\ \mu{\rm J/ns},$$

where the last digit reflects rounding of the two terms. The remainder is 0.7 % of $VI$, but each of its two parts is about 20 %. These values are for a 1500 ns window that contains all the ringing. If each edge is instead integrated between 10 % thresholds of the recorded traces, the energies change by only about 1 % (to 874 and 458 µJ), but a current 1 ns late then shifts turn-off by +30.0 µJ and the sum by −2.1 µJ.

That the small value is a balance is confirmed by changing one element at a time, with the gate drive and all other parameters held fixed:

- With the diode capacitance reduced tenfold, the slope of the sum rises to +17.8 % of $VI$.
- With the loop inductance reduced tenfold, it becomes −16.4 %.
- With both reduced tenfold, it is −0.6 %, and here the cancellation is good because both causes are weak.
- With a threshold of 3 V instead of 4 V and a transconductance of 8 A/V instead of 10 A/V, as a rough picture of a hot device, it is −4.2 %.

A lower loop inductance is desirable for other reasons, but by itself it need not make the sum less sensitive to skew. Here it removes one side of a balance.

The table also shows where the first-order description of the sum ends. At +2 ns it predicts +0.45 µJ, while the shifted traces give −0.8 µJ. Half the sum of the entries at opposite skews isolates the even orders: 0.14 µJ at 1 ns and 0.56 µJ at 2 ns, from the unrounded output. The factor of four is that of a quadratic term. Half the difference isolates the odd orders: −0.02 µJ and −1.37 µJ. A linear term of +0.226 µJ/ns with a cubic term of −0.25 µJ/ns³, set by the 1 ns value, predicts −1.5 µJ at 2 ns, close to what is found. Because the linear terms nearly balance, the cubic term already matters at 1 ns. It is negative for a late current and positive for an early one, whereas the ideal ramps give a positive error of the sum in both cases. The ramp formula is therefore no estimate for this circuit.

## How the model compares with real devices

The values are rough ones for a discrete 1200 V 4H-SiC MOSFET with a SiC Schottky diode. A loop of 15 nH implies a compact layout; leaded packages can bring it to several tens of nanohenries. The 20 Ω gate resistance is large for a fast design and makes the switching energies high. With a faster drive the energies fall, but loop inductance, capacitance and ringing weigh more. The error of an edge then departs from $VI\delta$, above all at turn-off, and the near balance found here for the sum is lost. In the same circuit, with all ringing inside the window, a 10 Ω drive gives a turn-off slope of $1.33\,VI$ and a slope of the sum of +34 % of $VI$; a 5 Ω drive gives $2.2\,VI$ and +125 %. The 0.3 Ω loop resistance stands for high-frequency damping and is far too large as a dc value. The near balance depends on it: with 0.1 Ω the slope of the sum is +13 % of $VI$, and with 1 Ω it is −5 %. The gate-drain and output capacitances are constant in the model, whereas in real devices they fall strongly with voltage, which changes the edge shapes and, with them, the balance of the sum. Inductance shared by the gate and power loops is omitted. The voltage is taken at the chip; if 3 nH of the 15 nH lay inside the probed section, the inductive term would fall by one fifth and the slope of the sum would be −1.1 µJ/ns. The simulated peak of 851 V leaves a wide margin to the 1200 V rating, so avalanche plays no part.

The assumption most likely to fail is the absence of stored charge. If the body diode of a second MOSFET does the freewheeling, its recovery current is not a function of $v_D$ alone. It rises while $v_D$ is near zero and decays while $v_D$ is rising or already high. If $v_D$ stays below $V$, this adds a term between $-VI_{rr}$ and zero to the slope of the sum, where $I_{rr}$ is the peak recovery current. Assume a recovered charge $Q=50$ nC beyond the capacitive charge. For a given current slope, the peak is largest if all of this charge flows during a linear rise, for which $Q=I_{rr}^2/(2\,di/dt)$. With the simulated slope at half the load current, 3.14 A/ns,

$$I_{rr}\le\sqrt{2\times50\times3.14}\ {\rm A}=17.7\ {\rm A},\qquad VI_{rr}\le14.2\ \mu{\rm J/ns}.$$

This limit is 44 % of $VI$. It is an upper bound, approached only if the recovery current decays while $v_D$ is already near $V$; a recovery that ends within a few nanoseconds, while $v_D$ is still low, adds far less. With such a diode the sensitivity of the sum should be found from the measured traces.

## What to do about it

**Set the timing budget from the smaller energy.** To keep the error of an edge below a fraction $\epsilon$ of its energy $E$, the leading term requires $|\delta|<\epsilon E/(VI)$. This assumes weak ringing; for a fast edge that rings strongly, $VI$ is replaced by the magnitude of the measured $\int v\,di$ for that edge. For 2 % of the turn-off energy in the example, this is $0.02\times462/32.0=0.29$ ns. For turn-on it is 0.55 ns.

**Align the channels by timing, not by the sum.** Nearly the same sum is obtained over a range of skews, so a plausible total does not show that the probes are aligned. One way is to apply a common fast edge to both channels through a resistive fixture whose own inductance and delay are small on the scale of the budget. Another uses the turn-on trace itself. While the diode still conducts, $v_D$ is small and the loop equation becomes

$$v\simeq V-Ri-L\frac{di}{dt}.$$

The sag in the voltage must therefore coincide with the slope of the current. The current trace is shifted until the right-hand side, with $L$ fitted to the depth of the sag, overlays the measured voltage. This requires a visible sag, little magnetic pickup in the voltage probe, and voltage connections that leave most of the loop inductance outside the measured section.

**Count bandwidth as delay.** A probe with a single pole at frequency $B$ obeys $\tau\,di_m/dt+i_m=i$, with $\tau=1/(2\pi B)$. For signals slow compared with $\tau$, $i_m\simeq i-\tau\,di/dt\simeq i(t-\tau)$. A 200 MHz current probe has $\tau=0.80$ ns. Applied to the simulated current, it changes the turn-on energy by −25.7 µJ and the turn-off energy by +25.4 µJ, close to the slopes multiplied by 0.80 ns. To first order, what matters is the difference between the delays of the two channels, including this part. Equal bandwidths remove this difference, but both must still be high enough to reproduce the edges.

**Use the matching pair of edges.** The turn-off that ends the first pulse and the turn-on that begins the second are separated only by freewheeling. With a 200 µH load, a 5 µs gap and the model's diode drop of 1.2 V, the current falls by $1.2\times5/200=0.03$ A. The knee voltage of a real diode roughly doubles this, which is still negligible. If the turn-off at the end of a 2 µs second pulse is used instead, the current is higher by $800\times2/200=8$ A. The sum then has an uncancelled leading error of $800\ {\rm V}\times8\ {\rm A}=6.4$ µJ/ns. Drift within an edge is smaller, 0.2 A in 50 ns.

**Keep capacitive energy separate from skew.** Perfect alignment does not make the terminal energies equal to the heat released at each edge. The terminal current is the channel current plus $C\,dv/dt$, where $C$ is the output capacitance. For constant $C$, the capacitive part of $\int vi\,dt$ is $+\tfrac12CV^2$ at turn-off and $-\tfrac12CV^2$ at turn-on. In the example this is $\tfrac12\times0.115\ {\rm nF}\times(800\ {\rm V})^2=36.8$ µJ. The simulated channel dissipates 37.1 µJ more at turn-on than the terminals indicate. This shift has the same direction and nearly the same size as a current delay of $36.8/32.0=1.15$ ns, and it too cancels from the sum. It must not be removed by adjusting the skew. For a converter with soft turn-on, the stored energy is subtracted from the measured turn-off energy, provided that the circuit recovers it.

**State an uncertainty for each quantity.** With a residual skew of at most $|\delta|$, each separate energy carries an uncertainty of about $VI|\delta|$ if ringing is weak, and possibly much more if it is strong. The uncertainty of the sum follows from the measured area between the two paths, or more directly from recomputing all three energies with the current trace shifted in several steps from $-|\delta|$ to $+|\delta|$, since the largest change of the sum need not lie at the ends. The second method includes the higher orders and needs no values for $L$ or $C_D$. The numerical output below lists the values for the example.

## Computed values

```
Bus voltage 800 V; load current 40 A
Product V*I = 32.0 uJ per ns of skew
Loop: 15.0 nH, 0.30 ohm; diode 0.03 ohm
Diode zero-bias capacitance 1.70 nF
Diode built-in voltage 1.5 V
Gate -4 to 15 V through 20 ohm
C_gs, C_gd, C_ds = 1.500, 0.015, 0.100 nF
Threshold 4.0 V; transconductance 10.0 A/V
Channel knee voltage 3.5 V
Ramp times on: i 12 ns, v 25 ns
Ramp times off: v 18 ns, i 14 ns
Ramps, +3 ns: on -95.520, off 96.000 uJ
Ramps, +3 ns: sum 0.4800 uJ
Ramps, +3 ns: cubic formula 0.4800 uJ
Ramps, -3 ns: on 96.000, off -95.429 uJ
Ramps, -3 ns: sum 0.5714 uJ
Ramps, -3 ns: cubic formula 0.5714 uJ
Circuit, aligned: E_on 884.1 uJ
Circuit, aligned: E_off 462.4 uJ
Circuit, aligned: sum 1346.5 uJ
Slope on -32.16 uJ/ns
Slope off 32.38 uJ/ns
Slope of sum, by shifting 0.226 uJ/ns
Inductive term 6.682 uJ/ns
Capacitive term 6.456 uJ/ns (subtracted)
Slope of sum, formula 0.226 uJ/ns
Slope of sum / V*I = 0.7 %
Skew -2 ns: on +64.24, off -62.31, sum +1.93 uJ
Skew -1 ns: on +32.13, off -31.97, sum +0.16 uJ
Skew +1 ns: on -32.20, off +32.32, sum +0.12 uJ
Skew +2 ns: on -64.53, off +63.72, sum -0.81 uJ
Sum slope / V*I, L/10 and C_D/10: -0.6 %
Sum slope / V*I, C_D/10: 17.8 %
Sum slope / V*I, L/10: -16.4 %
Sum slope / V*I, hot: 3 V, 8 A/V: -4.2 %
Peak turn-on current 47.8 A
Peak turn-off voltage 851 V; rating 1200 V
Output-capacitance energy 36.8 uJ
Channel minus terminal energy, turn-on 37.1 uJ
Probe bandwidth 200 MHz: delay 0.796 ns
Probe error on -25.65 uJ
Probe error off 25.44 uJ
Load 200 uH; gap 5 us: droop 0.030 A
Load-current drift in 50 ns 0.20 A
Second pulse 2 us: extra 8.0 A
Its uncancelled error 6.40 uJ/ns
Current slope at half load 3.14 A/ns
Assumed recovery charge 50 nC: peak 17.7 A
Recovery term at most 14.2 uJ/ns
```
